# Energy conservation in the coherent semiconductor Bloch equations with unequal Coulomb matrices: a numerical check

```python
"""Energy conservation in the coherent Hartree-Fock semiconductor Bloch equations.

Result under test: without light and damping the equations conserve
  E[V,W] = sum e n - sum V n n' - sum p* W p'
for every constant real symmetric V (exchange) and Hermitian W (Rabi field),
equal or not.  Where a Hamiltonian gives V and W, E is its mean-field energy.
n: occupation of electrons and of holes; p = <a_v^dagger a_c>; e: pair energy.
Quantum-well units: meV, nm, fs.  Energies are counted from the gap.
Matrices called exchange and rabi contain the quadrature weights by column.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.special import ellipe, ellipkm1

HBAR = const.hbar / const.e * 1e18                      # meV fs
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e12  # meV nm
KINETIC = const.hbar**2 / (2 * const.m_e * const.e) * 1e21  # meV nm^2


def rates(n, p, energy, exchange, rabi, light, hbar):
    field = light + rabi @ p
    pair_energy = energy - 2 * (exchange @ n)
    dn = 2 * np.imag(np.conj(field) * p) / hbar
    dp = -1j * (pair_energy * p - (1 - 2 * n) * field) / hbar
    return dn, dp


def evolve(n, p, model, times, light=None, strength=None, t2=np.inf):
    """Fourth-order Runge-Kutta; returns the histories of n and p."""
    energy, exchange, rabi, hbar = model

    def slope(t, n_now, p_now):
        x_now, r_now = exchange, rabi
        if strength is not None:
            x_now, r_now = strength(t) * exchange, strength(t) * rabi
        drive = 0.0 if light is None else light(t)
        dn, dp = rates(n_now, p_now, energy, x_now, r_now, drive, hbar)
        return dn, dp - p_now / t2

    h = times[1] - times[0]
    n_hist = np.empty((len(times), len(n)))
    p_hist = np.empty((len(times), len(n)), complex)
    n_hist[0], p_hist[0] = n, p
    for i, t in enumerate(times[:-1]):
        a, b = slope(t, n, p)
        c, d = slope(t + h / 2, n + h / 2 * a, p + h / 2 * b)
        f, g = slope(t + h / 2, n + h / 2 * c, p + h / 2 * d)
        q, r = slope(t + h, n + h * f, p + h * g)
        n = n + h / 6 * (a + 2 * c + 2 * f + q)
        p = p + h / 6 * (b + 2 * d + 2 * g + r)
        n_hist[i + 1], p_hist[i + 1] = n, p
    return n_hist, p_hist


def energy_parts(n, p, energy, exchange, rabi, weights):
    """Kinetic sum, sum V n n', sum p* W p' (the last two enter E with minus)."""
    kinetic = (n * energy) @ weights
    exchange_sum = (n * (n @ exchange.T)) @ weights
    pairing_sum = np.real(np.conj(p) * (p @ rabi.T)) @ weights
    return kinetic, exchange_sum, pairing_sum


def total(parts):
    return parts[0] - parts[1] - parts[2]


# ---- Exact Fock-space test: three momenta on a ring, two bands -------------
rng = np.random.default_rng(4)
K = 3
sign, lower, one = np.diag([1.0, -1.0]), np.array([[0, 1.0], [0, 0]]), np.eye(2)
annihilate = []
for mode in range(2 * K):
    op = np.eye(1)
    for site in range(2 * K):
        op = np.kron(op, sign if site < mode else lower if site == mode else one)
    annihilate.append(op)
val = [annihilate[2 * k] for k in range(K)]
con = [annihilate[2 * k + 1] for k in range(K)]
bands = (val, con)
level = (rng.uniform(-1.2, -0.8, K), rng.uniform(0.8, 1.2, K))
form = []
for _ in range(2):
    m = rng.normal(size=(K, K)) + 1j * rng.normal(size=(K, K))
    form.append((m + m.conj().T) / 2)
v_ring = 0.4
ham = np.zeros((4**K, 4**K), complex)
for b in range(2):
    for k in range(K):
        ham += level[b][k] * bands[b][k].T @ bands[b][k]
for q in range(1, K):
    for k in range(K):
        for l in range(K):
            kq, lq = (k + q) % K, (l - q) % K
            for a in range(2):
                for b in range(2):
                    ham += (0.5 * v_ring * form[a][kq, k] * form[b][lq, l]
                            * bands[a][kq].T @ bands[b][lq].T
                            @ bands[b][l] @ bands[a][k])
assert np.allclose(ham, ham.conj().T)
vacuum = np.zeros(4**K, complex)
vacuum[0] = 1
state, filled = vacuum.copy(), vacuum.copy()
for k in range(K):
    angle, phase = rng.uniform(0.3, 1.2), rng.uniform(0, 2 * np.pi)
    state = (np.cos(angle) * val[k].T
             + np.exp(1j * phase) * np.sin(angle) * con[k].T) @ state
    filled = val[k].T @ filled


def mean(op, vec):
    return np.vdot(vec, op @ vec)


n_ring = np.array([mean(c.T @ c, state).real for c in con])
p_ring = np.array([mean(v.T @ c, state) for v, c in zip(val, con)])
off = v_ring * (1 - np.eye(K))
u_vv, u_cc = off * abs(form[0])**2, off * abs(form[1])**2
w_ring = off * form[1] * form[0].T
x_ring = (u_cc + u_vv) / 2
e_ring = level[1] - level[0] + u_vv.sum(axis=1)
ring = (e_ring, x_ring, w_ring, 1.0)
exact_energy = (mean(ham, state) - mean(ham, filled)).real
formula_energy = total(energy_parts(n_ring, p_ring, e_ring, x_ring, w_ring,
                                    np.ones(K)))
energy_error = abs(exact_energy - formula_energy)
dn_formula, dp_formula = rates(n_ring, p_ring, e_ring, x_ring, w_ring, 0.0, 1.0)
dn_exact = np.array([1j * mean(ham @ c.T @ c - c.T @ c @ ham, state) for c in con])
dp_exact = np.array([1j * mean(ham @ v.T @ c - v.T @ c @ ham, state)
                     for v, c in zip(val, con)])
rate_error = max(abs(dn_exact - dn_formula).max(), abs(dp_exact - dp_formula).max())
assert energy_error < 1e-10 and rate_error < 1e-10
ring_difference = abs(x_ring - w_ring).max()
assert ring_difference > 0.01
nr, pr = evolve(n_ring, p_ring, ring, np.linspace(0, 20, 4001))
ring_energy = total(energy_parts(nr, pr, e_ring, x_ring, w_ring, np.ones(K)))
ring_drift = np.ptp(ring_energy)
assert ring_drift < 1e-6 and np.ptp(nr[:, 0]) > 1e-3

# ---- Quantum well: rough typical GaAs-like parameters ----------------------
m_e, m_h, eps_r = 0.067, 0.20, 13.0
gap_ev, dipole_nm, width_nm = 1.55, 0.45, 8.0
peak_mv_cm, fwhm = 0.06, 100.0
mu = m_e * m_h / (m_e + m_h)


def make_grid(k_max, count):
    """Radial grid and angle-averaged 2D Coulomb matrix; the diagonal makes the
    integral of the kernel over the whole disc exact (log singularity)."""
    dk = k_max / count
    k = (np.arange(count) + 0.5) * dk
    weights = k * dk / (2 * np.pi)
    plus = k[:, None] + k[None, :]
    minus = k[:, None] - k[None, :]
    np.fill_diagonal(minus, dk)  # placeholder, replaced below
    kernel = COULOMB / eps_r * 4 * ellipkm1((minus / plus)**2) / plus
    np.fill_diagonal(kernel, 0.0)
    disc = COULOMB / eps_r * 4 * k_max * ellipe((k / k_max)**2) / (2 * np.pi)
    np.fill_diagonal(kernel, (disc - kernel @ weights) / weights)
    return k, weights, kernel


def binding(k, weights, kernel):
    root = np.sqrt(weights)
    matrix = np.diag(KINETIC / mu * k**2) - root[:, None] * kernel * root
    return -np.linalg.eigvalsh(matrix)[0]


rydberg = const.value("Rydberg constant times hc in eV") * 1e3 * mu / eps_r**2
binding_fine = binding(*make_grid(4.0, 500))
assert abs(binding_fine / (4 * rydberg) - 1) < 0.02  # finite cutoff and grid

k, w, kernel = make_grid(0.8, 100)
assert np.allclose(kernel, kernel.T)
binding_grid = binding(k, w, kernel)
e_pair = KINETIC / mu * k**2
exchange = kernel * w
rabi = exchange.astype(complex)
model = (e_pair, exchange, rabi, HBAR)
rabi_peak = dipole_nm * peak_mv_cm * 100 / 2  # meV; 1 MV/cm = 100 mV/nm


def pulse(t):
    return rabi_peak * np.exp(-4 * np.log(2) * (t / fwhm)**2)


t_pulse = np.linspace(-200, 200, 1601)
zero = np.zeros(len(k))
n1, p1 = evolve(zero, zero.astype(complex), model, t_pulse, light=pulse)
n0, p0 = n1[-1], p1[-1]
pairs = n0 @ w
parts0 = energy_parts(n0, p0, e_pair, exchange, rabi, w)
middle = (t_pulse[1:] + t_pulse[:-1]) / 2
work = 2 * np.sum(pulse(middle) * np.diff((p1 @ w).real))
assert abs(work - total(parts0)) < 1e-4 * parts0[0]

t_free = np.linspace(0, 1000, 4001)
n2, p2 = evolve(n0, p0, model, t_free)
parts = energy_parts(n2, p2, e_pair, exchange, rabi, w)
drift = abs(total(parts) - total(parts0)).max() / pairs
pair_drift = abs(n2 @ w / pairs - 1).max()
purity_error = abs(n2 * (1 - n2) - abs(p2)**2).max()
pairing_swing = np.ptp(parts[2]) / pairs
assert drift < 1e-4 and pair_drift < 1e-6 and purity_error < 1e-6
assert pairing_swing > 0.05
nc, pc = evolve(n0, p0, model, np.linspace(0, 1000, 1001))
coarse = energy_parts(nc, pc, e_pair, exchange, rabi, w)
coarse_drift = abs(total(coarse) - total(parts0)).max() / pairs
assert drift < coarse_drift

# Unequal matrices: exchange weakened, Rabi field left whole.
ratio = 0.7
weak = ratio * exchange
n3, p3 = evolve(n0, p0, (e_pair, weak, rabi, HBAR), t_free)
own = total(energy_parts(n3, p3, e_pair, weak, rabi, w)) / pairs
both_weak = total(energy_parts(n3, p3, e_pair, weak, weak, w)) / pairs
both_full = total(energy_parts(n3, p3, e_pair, exchange, rabi, w)) / pairs
own_drift = abs(own - own[0]).max()
weak_drift = abs(both_weak - both_weak[0]).max()
full_drift = abs(both_full - both_full[0]).max()
assert own_drift < 1e-4 and weak_drift > 0.05

# Pure dephasing: energy rises at the rate (2/T2) sum p* W p'.
t2 = 1000.0
n4, p4 = evolve(n0, p0, model, t_free, t2=t2)
damped = energy_parts(n4, p4, e_pair, exchange, rabi, w)
dephasing_rise = (total(damped)[-1] - total(damped)[0]) / pairs
dephasing_law = trapezoid(2 / t2 * damped[2], t_free) / pairs
assert abs(dephasing_rise - dephasing_law) < 1e-3 * abs(dephasing_law)

# Screening that builds up after the pulse.
loss, build = 0.2, 100.0


def strength(t):
    return 1 - loss * (1 - np.exp(-t / build))


n5, p5 = evolve(n0, p0, model, t_free, strength=strength)
kin5, ex5, pair5 = energy_parts(n5, p5, e_pair, exchange, rabi, w)
screened = kin5 - strength(t_free) * (ex5 + pair5)
screening_rise = (screened[-1] - screened[0]) / pairs
screening_law = trapezoid(loss / build * np.exp(-t_free / build)
                          * (ex5 + pair5), t_free) / pairs
assert abs(screening_rise - screening_law) < 1e-3 * abs(screening_law)

# A Rabi matrix that is not Hermitian: the pair number is no longer fixed.
skew = (1 + 0.3 * np.exp(-k / 0.1))[:, None] * rabi
n6, p6 = evolve(n0, p0, (e_pair, exchange, skew, HBAR), t_free)
skew_pair_change = abs(n6 @ w / pairs - 1).max()
assert skew_pair_change > 1e-3

# ---- Sizes of neglected effects --------------------------------------------
def form_factor(x):
    """Lowest subband of an infinitely deep well, x = q * width."""
    s = x**2 + 4 * np.pi**2
    return (3 * x + 8 * np.pi**2 / x
            + 32 * np.pi**4 * np.expm1(-x) / (x**2 * s)) / s


u = (np.arange(400) + 0.5) / 400
density = 2 * np.sin(np.pi * u)**2
direct = density @ np.exp(-1.5 * abs(u[:, None] - u)) @ density / 400**2
assert abs(direct - form_factor(1.5)) < 1e-4
theta = (np.arange(64) + 0.5) * np.pi / 64
q = np.sqrt((k[:, None, None] - k[None, :, None])**2
            + 4 * k[:, None, None] * k[None, :, None] * np.sin(theta / 2)**2)
reduction = COULOMB / eps_r * 2 * np.pi * np.mean(
    (1 - form_factor(q * width_nm)) / q, axis=2)
binding_well = binding(k, w, kernel - reduction)

# The radiated share and the share of fast electrons hold for the ideal plane. With
# the Coulomb interaction softened by the 8 nm width they are about 5 and 0.45 percent.
# Bound pairs contain fast electrons too, so the second is not a share able to emit
# a phonon.
omega = gap_ev * const.e / const.hbar
pairs_m2 = 2 * pairs * 1e18
dipole_sheet = 2 * dipole_nm * abs(p2 @ w) * const.e * 1e9  # C/m, both spins
power = omega**2 * dipole_sheet**2 / (const.epsilon_0 * const.c * np.sqrt(eps_r))
radiated = trapezoid(power, t_free * 1e-15) / (gap_ev * const.e * pairs_m2)
electron_energy = e_pair * mu / m_e
mean_electron = (n0 * electron_energy) @ w / pairs
# In-plane energy only: the confinement energy in the well, left out here, lowers
# the in-plane kinetic energy by about 5 percent.
nonparabolic = (1 - m_e)**2 / gap_ev * mean_electron * 1e-3
phonon_mev = 36.0
hot_share = (n0 * w)[electron_energy > phonon_mev].sum() / pairs
# Hard walls overstate the splitting. With finite barriers it is about 15 to 23 meV
# and 35 to 60 percent of the amplitude remains: light holes are not negligible.
m_hz, m_lz = 0.35, 0.09
splitting = KINETIC * (np.pi / width_nm)**2 * (1 / m_lz - 1 / m_hz)
light_hole = np.exp(-(splitting / HBAR * fwhm)**2 / (16 * np.log(2)))
temperature = 10.0
thermal = const.k * temperature / const.e * 1e3
areal_energy = pairs_m2 * const.e * (gap_ev + total(parts0) / pairs * 1e-3) * 1e5

print(f"Fock test: exact energy {exact_energy:.6f} (model unit)")
print(f"Fock test: formula energy {formula_energy:.6f} (model unit)")
print(f"Fock test: largest rate error {rate_error:.1e} (model unit)")
print(f"Ring: largest |V-W| {ring_difference:.3f} (model unit)")
print(f"Ring: energy drift {ring_drift:.1e} (model unit)")
print(f"Electron, hole mass {m_e}, {m_h} (free mass)")
print(f"Reduced mass {mu:.4f} (free mass)")
print(f"Relative permittivity {eps_r}")
print(f"Gap {gap_ev} eV; dipole length {dipole_nm} nm")
print(f"Peak field {peak_mv_cm} MV/cm; field FWHM {fwhm:.0f} fs")
print(f"Peak light term {rabi_peak:.3f} meV")
print(f"Grid: {len(k)} points to {k[-1] + k[0]:.2f} 1/nm")
print(f"Time step {t_free[1]:.2f} fs; free run {t_free[-1]:.0f} fs")
print(f"2D exciton binding, analytic {4 * rydberg:.3f} meV")
print(f"2D exciton binding, fine grid {binding_fine:.3f} meV")
print(f"2D exciton binding, run grid {binding_grid:.3f} meV")
print(f"Pair density, both spins {pairs_m2 * 1e-4:.3e} cm^-2")
print(f"Largest occupation at pulse end {n0.max():.4f}")
print(f"Work of light per pair {work / pairs:.4f} meV")
print("Energies per pair (meV): kinetic, exchange, pairing, sum")
for i in (0, 400, 1000, 2000, 4000):
    a, b, c = (part[i] / pairs for part in parts)
    print(f" t={t_free[i]:4.0f} fs: {a:.4f} {-b:.4f} {-c:.4f} {a - b - c:.4f}")
print(f"Swing of pairing energy {pairing_swing:.4f} meV per pair")
print(f"Energy drift, step 0.25 fs {drift:.1e} meV per pair")
print(f"Energy drift, step 1 fs {coarse_drift:.1e} meV per pair")
print(f"Relative pair-number drift {pair_drift:.1e}")
print(f"Largest error of n(1-n)=|p|^2 {purity_error:.1e}")
print(f"Total energy with gap {areal_energy:.3f} nJ/cm^2")
print(f"Mismatch: exchange factor {ratio}, Rabi factor 1")
print(f" drift of E[V,W] {own_drift:.1e} meV per pair")
print(f" drift, weak matrix in both {weak_drift:.4f} meV per pair")
print(f" drift, full matrix in both {full_drift:.4f} meV per pair")
print(f"Dephasing T2 {t2:.0f} fs: rise {dephasing_rise:.4f} meV per pair")
print(f" rise from rate law {dephasing_law:.4f} meV per pair")
print(f"Screening loss {loss}, build-up time {build:.0f} fs")
print(f" energy rise {screening_rise:.4f} meV per pair")
print(f" rise from rate law {screening_law:.4f} meV per pair")
print(f"Non-Hermitian W: pair number changes {100 * skew_pair_change:.2f} %")
print(f"Radiated share of energy in free run, ideal plane {100 * radiated:.2f} %")
print(f"Binding with {width_nm:.0f} nm well width {binding_well:.3f} meV")
print(f"Mean electron kinetic energy {mean_electron:.3f} meV")
print(f"Nonparabolic correction without confinement energy {100 * nonparabolic:.2f} %")
print(f"Electrons with kinetic energy above {phonon_mev:.0f} meV, ideal plane {100 * hot_share:.3f} %")
print(f"Well-axis masses, heavy and light hole {m_hz}, {m_lz}")
print(f"Light-hole splitting, deep well {splitting:.1f} meV")
print(f"Relative pulse amplitude there (far larger for finite barriers) {light_hole:.4f}")
print(f"Thermal energy at {temperature:.0f} K {thermal:.3f} meV")
print(f"Light term / photon energy {rabi_peak / gap_ev * 1e-3:.1e}")
print("OK")
```

Printed output:

```
Fock test: exact energy 3.173207 (model unit)
Fock test: formula energy 3.173207 (model unit)
Fock test: largest rate error 2.0e-16 (model unit)
Ring: largest |V-W| 0.963 (model unit)
Ring: energy drift 7.3e-11 (model unit)
Electron, hole mass 0.067, 0.2 (free mass)
Reduced mass 0.0502 (free mass)
Relative permittivity 13.0
Gap 1.55 eV; dipole length 0.45 nm
Peak field 0.06 MV/cm; field FWHM 100 fs
Peak light term 1.350 meV
Grid: 100 points to 0.80 1/nm
Time step 0.25 fs; free run 1000 fs
2D exciton binding, analytic 16.162 meV
2D exciton binding, fine grid 16.124 meV
2D exciton binding, run grid 15.319 meV
Pair density, both spins 5.267e+10 cm^-2
Largest occupation at pulse end 0.5147
Work of light per pair -5.3150 meV
Energies per pair (meV): kinetic, exchange, pairing, sum
 t=   0 fs: 12.2559 -2.0849 -15.4860 -5.3150
 t= 100 fs: 13.7315 -1.8843 -17.1622 -5.3150
 t= 250 fs: 9.5031 -2.4332 -12.3849 -5.3150
 t= 500 fs: 11.7098 -2.0275 -14.9973 -5.3150
 t=1000 fs: 10.4974 -2.2674 -13.5451 -5.3150
Swing of pairing energy 5.1676 meV per pair
Energy drift, step 0.25 fs 2.7e-11 meV per pair
Energy drift, step 1 fs 1.8e-08 meV per pair
Relative pair-number drift 2.1e-15
Largest error of n(1-n)=|p|^2 3.2e-12
Total energy with gap 13.034 nJ/cm^2
Mismatch: exchange factor 0.7, Rabi factor 1
 drift of E[V,W] 3.7e-11 meV per pair
 drift, weak matrix in both 0.8166 meV per pair
 drift, full matrix in both 0.1043 meV per pair
Dephasing T2 1000 fs: rise 12.9503 meV per pair
 rise from rate law 12.9503 meV per pair
Screening loss 0.2, build-up time 100 fs
 energy rise 3.3512 meV per pair
 rise from rate law 3.3512 meV per pair
Non-Hermitian W: pair number changes 2.08 %
Radiated share of energy in free run, ideal plane 10.32 %
Binding with 8 nm well width 10.125 meV
Mean electron kinetic energy 9.180 meV
Nonparabolic correction without confinement energy 0.52 %
Electrons with kinetic energy above 36 meV, ideal plane 3.237 %
Well-axis masses, heavy and light hole 0.35, 0.09
Light-hole splitting, deep well 48.5 meV
Relative pulse amplitude there (far larger for finite barriers) 0.0075
Thermal energy at 10 K 0.862 meV
Light term / photon energy 8.7e-04
OK
```
